# How a Sixth-Root Pressure Law Changes Oxide Scale Growth: test program

```python
"""Oxygen-pressure dependence of Wagner scale growth.

Result under test: if the parabolic constant k (dX/dt = k/X, X = thickness)
varies as p**(1/6), raising p from 0.01 to 1 bar multiplies k by 100**(1/6)
and the thickness at equal time by 100**(1/12), inner boundary neglected.
Model: oxide MO with metal vacancies (charge -2, optionally also -1), holes,
and optional trivalent donors. Concentrations are fractions of metal sites.
D_V, D_h = vacancy and hole diffusivities in cm2/s; p = pressure in bar.
Material parameters are rough typical values for NiO at 1200 C.
"""
import numpy as np
from scipy.constants import R, k as k_B, e, zero_Celsius
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

T_C = 1200.0
T = T_C + zero_Celsius
p_low, p_high = 0.01, 1.0
p_inner = 2e-8
V_ref = 2e-4                 # vacancy site fraction at 1 bar, pure oxide
D_V = 2e-7
hole_mobility = 0.5          # cm2/(V s)
D_h = hole_mobility * k_B * T / e
hours = 10.0
seconds = hours * 3600.0

# Mass action: V2*h**2 = K2*sqrt(p), V1*h = K1*sqrt(p)
K2_pure = V_ref * (2 * V_ref)**2
pure = (K2_pure, 0.0, 0.0)
half = V_ref / 2
h_mixed = 2 * half + half
mixed = (half * h_mixed**2, half * h_mixed, 0.0)
single = (0.0, V_ref**2, 0.0)


def vacancies(p, model):
    """Total vacancy fraction from mass action and charge neutrality."""
    K2, K1, donor = model
    root_p = np.sqrt(p)

    def charge(log_h):
        h = np.exp(log_h)
        return h + donor - 2 * K2 * root_p / h**2 - K1 * root_p / h

    h = np.exp(brentq(charge, np.log(1e-10), 0.0, xtol=1e-13))
    return K2 * root_p / h**2 + K1 * root_p / h


def k_wagner(p_outer, model):
    """Half the integral of the metal diffusivity over ln p."""
    integral = quad(lambda y: vacancies(np.exp(y), model),
                    np.log(p_inner), np.log(p_outer), epsrel=1e-9)[0]
    return 0.5 * D_V * integral


def k_drift(p_outer, donor, hole_diffusivity):
    """k from drift and diffusion of V'' and holes at zero net current."""
    model = (K2_pure, 0.0, donor)

    def chemical_diffusivity(c):
        h = 2 * c - donor
        # unknowns: vacancy flux J and potential gradient F (units kT/e),
        # for unit vacancy gradient; the hole flux must equal 2*J
        matrix = np.array([[1.0, -2 * D_V * c],
                           [2.0, hole_diffusivity * h]])
        flux, _ = np.linalg.solve(matrix, [-D_V, -2 * hole_diffusivity])
        return -flux

    return quad(chemical_diffusivity, vacancies(p_inner, model),
                vacancies(p_outer, model), epsrel=1e-9)[0]


def ratio(model):
    return k_wagner(p_high, model) / k_wagner(p_low, model)


# Simple answer
factor = (p_high / p_low)**(1 / 6)
thickness_factor = np.sqrt(factor)

# Vacancy content solved numerically follows the stated powers of pressure
V_low, V_high = vacancies(p_low, pure), vacancies(p_high, pure)
assert abs(V_high / V_low / factor - 1) < 1e-9
single_factor = vacancies(p_high, single) / vacancies(p_low, single)
assert abs(single_factor / (p_high / p_low)**0.25 - 1) < 1e-9

# Closed form of k against both the ln p integral and drift-diffusion
k_simple = {p: 3 * D_V * vacancies(p, pure) for p in (p_low, p_high)}
k_full = {p: k_wagner(p, pure) for p in (p_low, p_high)}
for p in (p_low, p_high):
    closed = k_simple[p] * (1 - (p_inner / p)**(1 / 6))
    assert abs(k_full[p] / closed - 1) < 1e-7
    # the finite hole mobility leaves a difference of order D_V/D_h
    assert abs(k_drift(p, 0.0, D_h) / closed - 1) < 1e-4
    # doped oxide: ions carry a little more of the current near the metal
    doped = (K2_pure, 0.0, 1e-4)
    assert abs(k_drift(p, 1e-4, D_h) / k_wagner(p, doped) - 1) < 1e-3

# Slow holes lower k but leave the pressure ratio of the pure oxide alone
slow = 10 * D_V
slow_low, slow_high = k_drift(p_low, 0.0, slow), k_drift(p_high, 0.0, slow)
assert abs(slow_high / k_full[p_high] * (1 + 2 * D_V / slow) - 1) < 1e-6
ratio_full = k_full[p_high] / k_full[p_low]
assert abs(slow_high / slow_low / ratio_full - 1) < 1e-6
assert ratio_full > factor


# Growth integrated in time from a 0.01 micrometre film
def grow(k):
    run = solve_ivp(lambda t, x: k / x, (0, seconds), [1e-6],
                    method="LSODA", rtol=1e-9, atol=1e-14)
    assert run.success
    return run.y[0, -1]


X_num = {p: grow(k_simple[p]) for p in (p_low, p_high)}
X = {p: np.sqrt(2 * k_simple[p] * seconds) for p in (p_low, p_high)}
for p in (p_low, p_high):
    assert abs(X_num[p] / X[p] - 1) < 1e-5
assert abs(X_num[p_high] / X_num[p_low] / thickness_factor - 1) < 1e-5
rate_equal_time = (k_simple[p_high] / X_num[p_high]
                   / (k_simple[p_low] / X_num[p_low]))
assert abs(rate_equal_time / thickness_factor - 1) < 1e-5

# Sizes of neglected effects
ratio_mixed = ratio(mixed)
ratio_10ppm = ratio((K2_pure, 0.0, 1e-5))
ratio_100ppm = ratio((K2_pure, 0.0, 1e-4))
assert ratio_mixed > ratio_full > ratio_10ppm > ratio_100ppm
grain_um, boundary_nm, boundary_speedup = 10.0, 1.0, 1e3
gb_share = 2 * boundary_nm * 1e-3 / grain_um * boundary_speedup
k_gb = gb_share * k_full[p_high]
ratio_gb = (k_full[p_high] + k_gb) / (k_full[p_low] + k_gb)
lag = (2 * k_simple[p_high]) / (3 * D_V)
D_gas, layer_cm, molar_volume = 3.0, 1.0, 11.0
oxygen = p_low * 1e5 / (R * T) * 1e-6       # mol/cm3
X_gas = k_simple[p_low] * layer_cm / (2 * molar_volume * D_gas * oxygen)
assert X_gas < 0.1 * X[p_low]

print("INPUTS (material values rough, NiO at temperature of use)")
print(f"temperature: {T_C:.0f} C")
print(f"outer pressures: {p_low:g} and {p_high:g} bar")
print(f"inner (dissociation) pressure: {p_inner:.1e} bar")
print(f"vacancy site fraction at 1 bar: {V_ref:.1e}")
print(f"vacancy diffusivity: {D_V:.1e} cm2/s")
print(f"hole mobility: {hole_mobility:g} cm2/(V s)")
print(f"oxidation time: {hours:g} h")
print("SIMPLE ANSWER, inner term neglected")
print(f"pressure ratio: {p_high / p_low:.0f}")
print(f"factor in k: {factor:.4f}")
print(f"increase in k: {100 * (factor - 1):.1f} %")
print(f"factor in thickness at equal time: {thickness_factor:.4f}")
print(f"factor in growth rate at equal time: {rate_equal_time:.4f}")
print(f"vacancy site fraction at 0.01 bar: {V_low:.3e}")
for p in (p_low, p_high):
    print(f"k at {p:g} bar: {k_simple[p]:.3e} cm2/s")
    print(f"thickness at {p:g} bar: {X[p] * 1e4:.1f} um")
print("INNER TERM KEPT")
for p in (p_low, p_high):
    print(f"sixth root of {p:g} (bar): {p**(1 / 6):.4f}")
    print(f"k at {p:g} bar: {k_full[p]:.3e} cm2/s")
print(f"sixth root of inner pressure (bar): {p_inner**(1 / 6):.4f}")
print(f"factor in k: {ratio_full:.3f}")
print(f"excess over simple factor: {100 * (ratio_full / factor - 1):.1f} %")
print("OTHER NEGLECTED EFFECTS (factors in k keep the inner term)")
print(f"half the vacancies singly charged at 1 bar: {ratio_mixed:.3f}")
print(f"all singly charged, inner term neglected: {single_factor:.3f}")
print(f"trivalent impurity 10 ppm: {ratio_10ppm:.3f}")
print(f"trivalent impurity 100 ppm: {ratio_100ppm:.3f}")
print(f"grain size: {grain_um:g} um, boundary width: {boundary_nm:g} nm")
print(f"boundary/lattice diffusivity: {boundary_speedup:.0f}")
print(f"boundary share relative to lattice at 1 bar: {gb_share:.2f}")
print(f"limit of equal boundary part of k at both pressures: {ratio_gb:.3f}")
print(f"hole diffusivity: {D_h:.3e} cm2/s")
print(f"loss of k from finite hole mobility: {2 * D_V / D_h:.1e}")
print(f"profile relaxation time / growth time: {lag:.1e}")
print(f"gas: O2 diffusivity {D_gas:g} cm2/s, layer {layer_cm:g} cm")
print(f"oxide molar volume: {molar_volume:g} cm3/mol")
print(f"gas supply limits growth at 0.01 bar below: {X_gas * 1e4:.3f} um")
print("verified")
```

Output:

```
INPUTS (material values rough, NiO at temperature of use)
temperature: 1200 C
outer pressures: 0.01 and 1 bar
inner (dissociation) pressure: 2.0e-08 bar
vacancy site fraction at 1 bar: 2.0e-04
vacancy diffusivity: 2.0e-07 cm2/s
hole mobility: 0.5 cm2/(V s)
oxidation time: 10 h
SIMPLE ANSWER, inner term neglected
pressure ratio: 100
factor in k: 2.1544
increase in k: 115.4 %
factor in thickness at equal time: 1.4678
factor in growth rate at equal time: 1.4678
vacancy site fraction at 0.01 bar: 9.283e-05
k at 0.01 bar: 5.570e-11 cm2/s
thickness at 0.01 bar: 20.0 um
k at 1 bar: 1.200e-10 cm2/s
thickness at 1 bar: 29.4 um
INNER TERM KEPT
sixth root of 0.01 (bar): 0.4642
k at 0.01 bar: 4.945e-11 cm2/s
sixth root of 1 (bar): 1.0000
k at 1 bar: 1.137e-10 cm2/s
sixth root of inner pressure (bar): 0.0521
factor in k: 2.300
excess over simple factor: 6.8 %
OTHER NEGLECTED EFFECTS (factors in k keep the inner term)
half the vacancies singly charged at 1 bar: 2.583
all singly charged, inner term neglected: 3.162
trivalent impurity 10 ppm: 2.220
trivalent impurity 100 ppm: 1.793
grain size: 10 um, boundary width: 1 nm
boundary/lattice diffusivity: 1000
boundary share relative to lattice at 1 bar: 0.20
limit of equal boundary part of k at both pressures: 1.891
hole diffusivity: 6.347e-02 cm2/s
loss of k from finite hole mobility: 6.3e-06
profile relaxation time / growth time: 4.0e-04
gas: O2 diffusivity 3 cm2/s, layer 1 cm
oxide molar volume: 11 cm3/mol
gas supply limits growth at 0.01 bar below: 0.103 um
verified
```
